# Gas rarefaction by sputtered-atom heating

Atoms sputtered from a target carry kinetic energy into the gas. At fixed pressure, gas that is warmed becomes thinner. This guide derives how the density falls as the ion current rises. At each **Predict** prompt, cover the lines below it and write down your own next step first.

## 1. Premises and conventions

The target lies in a flat plane, and the gas fills the half-space in front of it. Let $r$ be the distance from the centre of the target. The premises are these.

1. **Steady state.** No quantity changes with time, and the gas has no bulk flow.
2. **Conduction.** Heat moves through the gas by conduction alone, as in a continuum, and obeys Fourier's law.
3. **Geometry.** A hemispherical wall at $r=R$ has temperature $T_w$. The gas touching it has the same temperature. No heat crosses the flat plane, and the temperature depends on $r$ alone.
4. **Source.** The sputtered atoms hand all their kinetic energy to the gas inside $r<r_0$, where $r_0<R$. No other source heats the gas.
5. **Conductivity.** With a constant exponent $s>0$,
$$\kappa(T)=\kappa_w\left(\frac{T}{T_w}\right)^{s},$$
so $\kappa_w$ is the conductivity at the wall temperature.
6. **Pressure.** The pressure $p$ is uniform and stays fixed when the current changes. The gas is ideal, and the sputtered atoms' share of the pressure is left out.

The symbol $T_0$ means the temperature at the edge of the heated region, $T_0=T(r_0)$. The symbol $n$ means the gas density at that same place. The reference density $n_0=p/(k_BT_w)$ is the density at the same pressure and at the wall temperature.

## 2. From ion current to heating power

Let $I$ be the current of singly charged positive ions that reach the target. It excludes the current of electrons leaving the target. Let $Y$ be the mean number of atoms sputtered per arriving ion, and $\langle E\rangle$ the mean kinetic energy of a sputtered atom.

> **Predict.** How many atoms leave the target per second, and what power do they carry?

Each ion brings one elementary charge $e$, so $I/e$ ions arrive per second. They release $YI/e$ atoms per second. Multiplying by the mean energy per atom gives the power

$$P=\frac{I}{e}\,Y\langle E\rangle. \tag{1}$$

By premise 4, all of this power enters the gas inside $r_0$. If $Y$ and $\langle E\rangle$ are held fixed, $P$ is proportional to $I$. We hold them fixed whenever we vary the current below.

## 3. The heat flux outside the source

Draw a hemisphere of radius $r$ with $r_0<r<R$. Its curved area is $2\pi r^2$. Let $q(r)$ be the outward heat flux, in power per area.

> **Predict.** How does $q$ depend on $r$? Which premise decides whether the area is $2\pi r^2$ or $4\pi r^2$?

In the steady state the energy inside the hemisphere is constant, so the power leaving it equals the power deposited in it. No heat leaves through the flat plane. The whole power therefore crosses the curved surface:

$$2\pi r^2 q(r)=P. \tag{2}$$

The insulated plane decides the factor: heat spreads into half of space.

Fourier's law states $q=-\kappa(T)\,dT/dr$. Put this and the conductivity law into (2):

$$-\kappa_w\left(\frac{T}{T_w}\right)^s\frac{dT}{dr}=\frac{P}{2\pi r^2}. \tag{3}$$

Both $\kappa$ and the right side are positive, so $dT/dr<0$. The gas cools on the way to the wall.

## 4. Integrating with a variable conductivity

Equation (3) is nonlinear in $T$, yet it can be separated.

> **Predict.** Which variable would make the left side free of dimensions, and what are its limits?

Use the scaled temperature $\theta=T/T_w$. Then $dT=T_w\,d\theta$, and (3) becomes

$$-\theta^s\,d\theta=\frac{P}{2\pi\kappa_wT_w}\,\frac{dr}{r^2}. \tag{4}$$

Integrate from $r_0$ to $R$. At the first limit $\theta=\theta_0=T_0/T_w$, and at the second $\theta=1$. The minus sign exchanges the temperature limits:

$$\int_1^{\theta_0}\theta^s\,d\theta=\frac{P}{2\pi\kappa_wT_w}\int_{r_0}^{R}\frac{dr}{r^2}. \tag{5}$$

The left integral is a power law:

$$\int_1^{\theta_0}\theta^s\,d\theta=\frac{\theta_0^{1+s}-1}{1+s}.$$

The right integral is

$$\int_{r_0}^{R}\frac{dr}{r^2}=\left[-\frac1r\right]_{r_0}^{R}=\frac1{r_0}-\frac1R.$$

Multiply (5) by $1+s$ and add 1:

$$\boxed{\left(\frac{T_0}{T_w}\right)^{1+s}=1+\frac{(1+s)P}{2\pi\kappa_wT_w}\left(\frac1{r_0}-\frac1R\right)} \tag{6}$$

**Check the ends.** For $P=0$ the right side is 1, so $T_0=T_w$. For $r_0\to R$ the bracket vanishes, and again $T_0=T_w$, because the edge of the source then touches the wall.

> **Predict.** Does $T_0$ grow without bound if the wall is moved to infinity at fixed $P$ and $r_0$?

It does not. The bracket tends to $1/r_0$, which is finite. The area for conduction grows as $r^2$, so the distant layers add a finite amount to the integral.

## 5. From temperature to density

> **Predict.** The gas at $r_0$ is hotter than the gas at the wall. Which quantity do the two places share?

They share the pressure, by premise 6. The ideal-gas law gives $p=nk_BT_0$ at the edge of the source and $p=n_0k_BT_w$ at the wall. Dividing one relation by the other,

$$\frac{n}{n_0}=\frac{T_w}{T_0}. \tag{7}$$

To bring out the current, collect the constants of (6) in a power scale

$$P_*=\frac{2\pi\kappa_wT_w}{(1+s)\left(1/r_0-1/R\right)} \tag{8}$$

and, through (1), in a current scale

$$I_*=\frac{eP_*}{Y\langle E\rangle}. \tag{9}$$

Then $P/P_*=I/I_*$, and (6) reads $(T_0/T_w)^{1+s}=1+I/I_*$. Take the root and insert it into (7):

$$\boxed{\frac{n}{n_0}=\left(1+\frac{I}{I_*}\right)^{-1/(1+s)}} \tag{10}$$

The conductivity enters through $I_*$, which is proportional to $\kappa_w$. Ten times the conductivity, with everything else fixed, requires ten times the current for the same rarefaction.

The pressure does not appear in (10) if $r_0$ and $\kappa_w$ are held fixed. It sets $n_0$, and it will return in Section 8, where we ask how far a sputtered atom travels.

## 6. Weak and strong heating

Write $u=I/I_*$.

> **Predict.** What is the first change in density when $u$ is small? Is it proportional to $u$ or to a fractional power of $u$?

The derivative of (10) with respect to $u$ is

$$\frac{d}{du}(1+u)^{-1/(1+s)}=-\frac{1}{1+s}(1+u)^{-1/(1+s)-1}.$$

At $u=0$ it equals $-1/(1+s)$. To first order, therefore,

$$1-\frac{n}{n_0}\simeq\frac{1}{1+s}\,\frac{I}{I_*}. \tag{11}$$

The density loss starts linearly. The factor $1+s$ in (8) cancels the one in (11), so to this order the exponent $s$ has no influence. This makes sense: for a small temperature rise, $\kappa$ keeps its wall value.

> **Predict.** Now let $u$ be large. Which term in the bracket of (10) can be dropped, and what power of the current remains?

The 1 can be dropped relative to $u$. To justify this, form the ratio of the full result to the proposed power law:

$$\frac{(1+u)^{-1/(1+s)}}{u^{-1/(1+s)}}=\left(\frac{u}{1+u}\right)^{1/(1+s)}\longrightarrow1\qquad(u\to\infty).$$

Hence

$$\frac{n}{n_0}\sim\left(\frac{I}{I_*}\right)^{-1/(1+s)}\qquad(I\gg I_*). \tag{12}$$

With a constant conductivity, $s=0$, the density would fall as $I^{-1}$. A positive $s$ makes the decline slower, because the hot gas conducts better.

The logarithmic slope joins the two limits:

$$\frac{d\ln(n/n_0)}{d\ln I}=-\frac{1}{1+s}\,\frac{u}{1+u}. \tag{13}$$

It runs from 0 at small current to $-1/(1+s)$ at large current. At $I=I_*$ it has half of its final value.

**Halving the density.** Set $n/n_0=1/2$ in (10). Then $1+u=2^{1+s}$, and the power and current required are

$$P_{1/2}=(2^{1+s}-1)P_*,\qquad I_{1/2}=(2^{1+s}-1)I_*. \tag{14}$$

The power $P_{1/2}$ contains neither $Y$ nor $\langle E\rangle$. It belongs to the gas and the geometry, with $r_0$ held fixed.

## 7. What happens inside the heated region?

Equation (6) gives the temperature at $r_0$. It needs the total power inside $r_0$ and no detail of how that power is distributed over $r$. The temperature further in does need this detail.

> **Predict.** Suppose the power is spread evenly over the volume of the half-ball $r<r_0$. How much of it lies inside a smaller radius $r$?

The volume grows as $r^3$, so the enclosed power is $P\,r^3/r_0^3$. It replaces $P$ in (2) for $r<r_0$. The integral over $1/r^2$ then gains an inner part:

$$\int_0^{r_0}\frac{r^3}{r_0^3}\,\frac{dr}{r^2}=\frac{1}{r_0^3}\int_0^{r_0}r\,dr=\frac{1}{2r_0}.$$

Add this to the outer part $1/r_0-1/R$. The centre temperature $T_c$ obeys

$$\left(\frac{T_c}{T_w}\right)^{1+s}=1+\frac{(1+s)P}{2\pi\kappa_wT_w}\left(\frac{3}{2r_0}-\frac1R\right). \tag{15}$$

The centre is hotter than the edge, and its density $n_0T_w/T_c$ is lower.

**A source that leaks past $r_0$.** Suppose instead that some of the energy is deposited beyond $r_0$, or reaches the wall with the atoms. The power enclosed by each hemisphere between $r_0$ and $R$ is then at most $P$. The right side of (5) can only shrink, so (6) becomes an upper bound on $T_0$. We shall use this bound.

## 8. How large must $r_0$ be for a heavy atom in a light gas?

The radius $r_0$ must be large enough for the atoms to lose their energy inside it. Consider an atom of mass $M$ and speed $v$ that meets a molecule of mass $m$ at rest. Treat the collision as elastic, with scattering angle $\chi$ in the centre-of-mass frame.

> **Predict.** If $M\gg m$, does the atom lose most of its energy in one collision, or a small part?

The centre of mass moves at $Mv/(M+m)$. In its frame the atom has speed $mv/(M+m)$ before and after the collision. Adding the two velocities after the collision gives the squared speed

$$v'^2=v^2\,\frac{M^2+m^2+2Mm\cos\chi}{(M+m)^2}.$$

The lost fraction of the kinetic energy is therefore

$$1-\frac{v'^2}{v^2}=\frac{2Mm}{(M+m)^2}(1-\cos\chi).$$

For hard spheres, scattering is isotropic in the centre-of-mass frame, so $\cos\chi$ averages to zero. The mean lost fraction is

$$f=\frac{2Mm}{(M+m)^2}. \tag{16}$$

For $M\gg m$ this tends to $2m/M$, a small part.

Let the cross-section $\sigma$ be constant, and take the path as straight. Over a length $dx$ the chance of a collision is $n_0\sigma\,dx$, when the density is close to $n_0$. The mean energy $\bar E$ then obeys $d\bar E/dx=-fn_0\sigma\bar E$, with the solution

$$\bar E(x)=\langle E\rangle e^{-x/\ell},\qquad \ell=\frac{1}{fn_0\sigma}=\frac{k_BT_w}{fp\sigma}. \tag{17}$$

An atom that starts at the centre of the target leaves the mean fraction $1-e^{-r_0/\ell}$ of its energy inside $r_0$. Here the pressure returns: a lower $p$ means a longer $\ell$ and calls for a larger $r_0$.

## 9. Illustration: a tungsten target in hydrogen

Take a tungsten target in H₂ at 10 Pa, with the wall at 300 K and an ion current of 10 A. The masses are $M=$ 183.84 amu and $m=$ 2.016 amu. The remaining inputs are assumed parameters of a model system:

| Assumed parameter | Value |
|---|---|
| Yield $Y$ | 0.001 |
| Mean energy $\langle E\rangle$ | 5 eV |
| Conductivity $\kappa_w$ | 0.2 W/(m K) |
| Exponent $s$ | 0.7 |
| Heated radius $r_0$ | 200 mm |
| Wall radius $R$ | 400 mm |
| Cross-section $\sigma$ | 0.3 nm² |

**Step 1: test the radius.** The wall-temperature density is $n_0=$ 2.41 × 10²¹ m⁻³. Equation (16) gives $f=$ 0.0215, and (17) gives $\ell=$ 64.3 mm. The fraction of energy left inside $r_0$ is 0.955. We assign the full power to $r<r_0$, so by Section 7 the computed $T_0$ is an upper bound for this slowing-down model.

**Step 2: find the power.** Equation (1) gives $P=$ 0.0500 W.

> **Predict.** Compare this with the power scale $P_*$ before you compute any temperature. Will the heating be weak or strong?

**Step 3: find the scales.** Equation (8) gives $P_*=$ 88.7 W, and (9) gives $I_*=$ 1.77 × 10⁴ A. Hence $u=I/I_*=$ 5.64 × 10⁻⁴, and the heating is weak.

**Step 4: find the temperature and density.** Equation (6) gives a rise at the edge of

$$T_0-T_w=0.0995\ \text{K}.$$

Equation (10) gives

$$\frac{n}{n_0}=0.99967,\qquad 1-\frac{n}{n_0}=3.31 × 10⁻⁴.$$

The linear result (11) gives a loss of 3.32 × 10⁻⁴, in agreement. If the power is spread evenly inside $r_0$, (15) puts the centre 0.199 K above the wall temperature. The density there is lower than $n_0$ by less than 1/1000, which supports the use of $n_0$ in (17).

**Step 5: ask what would halve the density.** With $r_0$ held fixed, (14) requires $P_{1/2}=$ 199 W. At the assumed yield and energy this means an ion current of 3.99 × 10⁴ A, more than 1000 times the given current. In this model, the high conductivity and the small sputtered power together keep the gas density close to its wall-temperature value.